# Piezoelectric stiffening of sound in AlN versus propagation angle: a program that tests the result

```python
"""
Result under test: for plane acoustic waves in a 6mm crystal (AlN, c axis = z),
rho v^2 is an eigenvalue of  Gamma = Gamma_E + gamma gamma^T / eps_n,  and for
every direction in the basal plane the eigenvalues are
    c11,  c66 = (c11-c12)/2,  c44 + e15^2/eps11,
so that only the shear wave polarized along c is stiffened.

Symbols: n unit propagation direction, theta its angle from c;
Gamma_E[i,k] = c[i,j,k,l] n_j n_l (stiffness at constant electric field);
gamma[i] = e[k,i,j] n_k n_j (piezoelectric vector); eps_n = n.eps.n (constant
strain); L, S = quasi-longitudinal and quasi-shear waves polarized in the plane
of n and c; SH = shear wave polarized normal to that plane.
Units inside: stiffness GPa, e in C/m^2, eps in 1e-9 F/m, so e^2/eps is in GPa.
The material constants are rounded, rough values typical of AlN.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eig
from scipy.optimize import brentq

EPS0 = const.epsilon_0 * 1e9
AlN = dict(c11=400.0, c12=140.0, c13=110.0, c33=390.0, c44=120.0,
           e15=-0.4, e31=-0.6, e33=1.5, eps11=9.0 * EPS0, eps33=10.0 * EPS0)
DENSITY = 3260.0  # kg/m^3
VOIGT = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
rng = np.random.default_rng(7)


def voigt_stiffness(m):
    c = np.zeros((6, 6))
    c[0, 0] = c[1, 1] = m['c11']
    c[0, 1] = c[1, 0] = m['c12']
    c[0, 2] = c[2, 0] = c[1, 2] = c[2, 1] = m['c13']
    c[2, 2] = m['c33']
    c[3, 3] = c[4, 4] = m['c44']
    c[5, 5] = (m['c11'] - m['c12']) / 2
    return c


def tensors(m):
    """Full tensors c[i,j,k,l], e[k,i,j], eps[i,k] from the Voigt constants."""
    e = np.zeros((3, 6))
    e[0, 4] = e[1, 3] = m['e15']
    e[2, 0] = e[2, 1] = m['e31']
    e[2, 2] = m['e33']
    c4 = voigt_stiffness(m)[VOIGT[:, :, None, None], VOIGT[None, None, :, :]]
    return c4, e[:, VOIGT], np.diag([m['eps11'], m['eps11'], m['eps33']])


def plane_wave_parts(n, tens):
    c4, e3, eps = tens
    return (np.einsum('ijkl,j,l->ik', c4, n, n),
            np.einsum('kij,k,j->i', e3, n, n), n @ eps @ n)


def pencil_moduli(n, tens):
    """rho v^2 from the coupled displacement-potential problem, not eliminated."""
    g_e, gam, eps_n = plane_wave_parts(n, tens)
    k = np.zeros((4, 4))
    k[:3, :3], k[:3, 3], k[3, :3], k[3, 3] = g_e, gam, gam, -eps_n
    w = eig(k, np.diag([1.0, 1.0, 1.0, 0.0]), right=False)
    w = w[np.argsort(np.abs(w))][:3]  # the fourth eigenvalue is infinite
    assert np.max(np.abs(w.imag)) < 1e-5
    return np.sort(w.real)


def sagittal(theta, m):
    """Closed-form entries in the plane of n and c: 2x2 matrix, gamma, eps_n."""
    s, c = np.sin(theta), np.cos(theta)
    off = (m['c13'] + m['c44']) * s * c
    g_e = np.array([[m['c11'] * s**2 + m['c44'] * c**2, off],
                    [off, m['c44'] * s**2 + m['c33'] * c**2]])
    gam = np.array([(m['e15'] + m['e31']) * s * c,
                    m['e15'] * s**2 + m['e33'] * c**2])
    return g_e, gam, m['eps11'] * s**2 + m['eps33'] * c**2


def branches(theta, m, strength=1.0):
    """Closed-form moduli (L, SH, S); strength multiplies the piezo term."""
    g_e, gam, eps_n = sagittal(theta, m)
    g = g_e + strength * np.outer(gam, gam) / eps_n
    mean, half = (g[0, 0] + g[1, 1]) / 2, (g[0, 0] - g[1, 1]) / 2
    root = np.hypot(half, g[0, 1])
    c66 = (m['c11'] - m['c12']) / 2
    sh = c66 * np.sin(theta)**2 + m['c44'] * np.cos(theta)**2
    return np.array([mean + root, sh, mean - root])


def couplings(theta, m):
    """gamma.u for the unstiffened L and S polarizations, signs continuous."""
    g_e, gam, _ = sagittal(theta, m)
    u_l = np.linalg.eigh(g_e)[1][:, 1]
    if u_l @ np.array([np.sin(theta), np.cos(theta)]) < 0:
        u_l = -u_l
    return gam @ u_l, gam @ np.array([u_l[1], -u_l[0]])


def speed(modulus):
    return np.sqrt(modulus * 1e9 / DENSITY)


def stiffening(theta, m=AlN):
    return branches(theta, m) - branches(theta, m, 0.0)


T = tensors(AlN)
assert np.linalg.eigvalsh(voigt_stiffness(AlN))[0] > 0  # mechanically stable

# Tensors unchanged by any rotation about c and by a mirror containing c
a = 0.7321
rotation = np.array([[np.cos(a), -np.sin(a), 0], [np.sin(a), np.cos(a), 0], [0, 0, 1]])
for q in (rotation, np.diag([-1.0, 1.0, 1.0])):
    assert np.allclose(np.einsum('ai,bj,ck,dl,ijkl->abcd', q, q, q, q, T[0]), T[0], atol=1e-9)
    assert np.allclose(np.einsum('ai,bj,ck,ijk->abc', q, q, q, T[1]), T[1], atol=1e-12)

# Eigenvectors of the stiffened matrix satisfy the field equations
step = 1e-3
axes = np.eye(3) * step
for _ in range(4):
    n = rng.normal(size=3)
    n /= np.linalg.norm(n)
    g_e, gam, eps_n = plane_wave_parts(n, T)
    lam, vec = np.linalg.eigh(g_e + np.outer(gam, gam) / eps_n)
    for value, u in zip(lam, vec.T):
        phi, omega, x0 = gam @ u / eps_n, np.sqrt(value), 0.3 * n

        def wave(x, t=0.0):
            return np.cos(n @ x - omega * t)
        hess = np.array([[(wave(x0 + p + r) - wave(x0 + p - r) - wave(x0 - p + r)
                           + wave(x0 - p - r)) / (4 * step**2) for r in axes] for p in axes])
        dt = step / omega
        f_tt = (wave(x0, dt) - 2 * wave(x0) + wave(x0, -dt)) / dt**2
        force = (np.einsum('ijkl,k,jl->i', T[0], u, hess)
                 + phi * np.einsum('kij,kj->i', T[1], hess))
        div_d = np.einsum('ikl,k,il->', T[1], u, hess) - phi * np.sum(T[2] * hess)
        assert np.max(np.abs(u * f_tt - force)) < 1e-5 * AlN['c11']
        assert abs(div_d) < 1e-5

# Closed forms against the uneliminated problem, random directions
for _ in range(40):
    th, az = np.arccos(rng.uniform(-1, 1)), rng.uniform(0, 2 * np.pi)
    n = np.array([np.sin(th) * np.cos(az), np.sin(th) * np.sin(az), np.cos(th)])
    assert np.allclose(pencil_moduli(n, T), np.sort(branches(th, AlN)), atol=1e-6)
    _, gam, eps_n = plane_wave_parts(n, T)
    unstiff = np.linalg.eigvalsh(plane_wave_parts(n, T)[0])
    assert abs(pencil_moduli(n, T).sum() - unstiff.sum() - gam @ gam / eps_n) < 1e-6

# Basal-plane and c-axis claims for random material constants
for _ in range(40):
    m = {key: val * rng.uniform(0.8, 1.2) for key, val in AlN.items()}
    az = rng.uniform(0, 2 * np.pi)
    found = pencil_moduli(np.array([np.cos(az), np.sin(az), 0.0]), tensors(m))
    claim = [m['c11'], (m['c11'] - m['c12']) / 2, m['c44'] + m['e15']**2 / m['eps11']]
    assert np.allclose(found, np.sort(claim), atol=1e-6)
    found = pencil_moduli(np.array([0.0, 0.0, 1.0]), tensors(m))
    claim = [m['c44'], m['c44'], m['c33'] + m['e33']**2 / m['eps33']]
    assert np.allclose(found, np.sort(claim), atol=1e-6)

print("Rough AlN constants: c11 c12 c13 c33 c44 = "
      + " ".join(f"{AlN[k]:.0f}" for k in ('c11', 'c12', 'c13', 'c33', 'c44')) + " GPa")
print(f"e15 e31 e33 = {AlN['e15']:.2f} {AlN['e31']:.2f} {AlN['e33']:.2f} C/m^2")
print(f"eps11/eps0, eps33/eps0 = {AlN['eps11']/EPS0:.1f}, {AlN['eps33']/EPS0:.1f}")
print(f"eps11 = {AlN['eps11']*1e-9:.4e} F/m, density = {DENSITY:.0f} kg/m^3")

print("theta(deg)  vL   vSH   vS (m/s)   dL    dS (GPa, stiffening)")
for deg in (0, 15, 30, 45, 60, 75, 90):
    v, d = speed(branches(np.radians(deg), AlN)), stiffening(np.radians(deg))
    print(f"{deg:5d}   {v[0]:8.1f} {v[1]:7.1f} {v[2]:7.1f} {abs(d[0]):8.3f} {abs(d[2]):7.3f}")

# Basal plane
basal_stiff = pencil_moduli(np.array([1.0, 0.0, 0.0]), T)[0] - AlN['c44']
k2 = basal_stiff / AlN['c44']
v_bare, v_stiff = speed(AlN['c44']), speed(AlN['c44'] + basal_stiff)
assert abs(v_stiff / v_bare - np.sqrt(1 + AlN['e15']**2 / AlN['eps11'] / AlN['c44'])) < 1e-9
print(f"basal c-polarized shear: stiffening from 4x4 problem = {basal_stiff:.4f} GPa")
print(f"basal e15^2/eps11 = {AlN['e15']**2/AlN['eps11']:.4f} GPa")
print(f"basal c66 = {(AlN['c11']-AlN['c12'])/2:.1f} GPa, stiffened c44 = {AlN['c44']+basal_stiff:.4f} GPa")
print(f"basal K^2 = {100*k2:.3f} %, K^2/(1+K^2) = {100*k2/(1+k2):.3f} %")
print(f"basal shear speed: bare {v_bare:.1f}, stiffened {v_stiff:.1f} m/s, rise {100*(v_stiff/v_bare-1):.3f} %")
print(f"c axis: e33^2/eps33 = {AlN['e33']**2/AlN['eps33']:.3f} GPa")

# Hand example at 30 degrees, with perturbation theory
th = np.radians(30)
g_e, gam, eps_n = sagittal(th, AlN)
bare, full = branches(th, AlN, 0.0), branches(th, AlN)
g_l, g_s = couplings(th, AlN)
second = (g_l * g_s / eps_n)**2 / (bare[0] - bare[2])


def remainder(t):
    return branches(th, AlN, t)[0] - bare[0] - t * g_l**2 / eps_n - t**2 * second


assert 7 < remainder(1.0) / remainder(0.5) < 9  # third order in the piezo term
remainder_s = full[2] - bare[2] - g_s**2 / eps_n + second
assert abs(remainder_s) < 0.1 * second
print(f"30 deg: GammaE 11, 33, 13 = {g_e[0,0]:.3f}, {g_e[1,1]:.3f}, {g_e[0,1]:.3f} GPa")
print(f"30 deg: gamma1, gamma3 = {gam[0]:.4f}, {gam[1]:.4f} C/m^2, eps_n = {eps_n*1e-9:.4e} F/m")
print(f"30 deg: gamma1^2, gamma3^2, gamma1*gamma3 over eps_n = {gam[0]**2/eps_n:.3f}, "
      f"{gam[1]**2/eps_n:.3f}, {gam[0]*gam[1]/eps_n:.3f} GPa")
print(f"30 deg: bare moduli L, SH, S = {bare[0]:.3f}, {bare[1]:.3f}, {bare[2]:.3f} GPa")
print(f"30 deg: stiffened L, SH, S = {full[0]:.3f}, {full[1]:.3f}, {full[2]:.3f} GPa")
print(f"30 deg: couplings gL, gS = {g_l:.4f}, {g_s:.4f} C/m^2")
print(f"30 deg: first order dL, dS = {g_l**2/eps_n:.3f}, {g_s**2/eps_n:.3f} GPa; second order +-{second:.3f} GPa")
print(f"30 deg: sum rule |gamma|^2/eps_n = {gam@gam/eps_n:.3f} GPa")

# Oblique cones on which one sagittal wave is exactly unstiffened
for name, which, low, high in (("L", 0, 20, 60), ("S", 1, 50, 85)):
    root = brentq(lambda x: couplings(x, AlN)[which], np.radians(low), np.radians(high), xtol=1e-13)
    d = stiffening(root)
    gam, eps_n = sagittal(root, AlN)[1:]
    free, loaded = (d[0], d[2]) if which == 0 else (d[2], d[0])
    assert abs(free) < 1e-8 and abs(loaded - gam @ gam / eps_n) < 1e-8 and loaded > 0.1
    print(f"cone with {name} unstiffened: theta = {np.degrees(root):.3f} deg, other wave +{loaded:.3f} GPa")

# Crossing of SH and S: ordering by size would exchange their labels
for label, strength in (("without", 0.0), ("with", 1.0)):
    def gap(x):
        b = branches(x, AlN, strength)
        return b[2] - b[1]
    cross = brentq(gap, np.radians(50), np.radians(89.9))
    assert gap(cross - 0.01) > 0 > gap(cross + 0.01)
    print(f"SH-S crossing {label} stiffening: theta = {np.degrees(cross):.3f} deg")

# Largest quasi-shear stiffening, with the shift on refining the angular mesh
peaks = []
for count in (91, 901):
    mesh = np.linspace(0, np.pi / 2, count)
    values = np.array([stiffening(x)[2] for x in mesh])
    peaks.append((values.max(), np.degrees(mesh[values.argmax()])))
assert abs(peaks[1][0] - peaks[0][0]) < 0.01
print(f"largest S stiffening = {peaks[1][0]:.4f} GPa at {peaks[1][1]:.1f} deg")
print(f"  shift from 1 deg to 0.1 deg mesh = {peaks[1][0]-peaks[0][0]:.1e} GPa")


# Full Maxwell equations in place of the quasi-static field
def maxwell_term(n, v):
    g = np.einsum('ijk,k->ij', T[1], n)
    curl = (np.eye(3) - np.outer(n, n)) * 1e9 / (const.mu_0 * v**2)
    return -g.T @ np.linalg.solve(curl - T[2], g)


n = np.array([np.sin(0.6), 0.0, np.cos(0.6)])
_, gam, eps_n = plane_wave_parts(n, T)
assert np.allclose(maxwell_term(n, 6000.0), np.outer(gam, gam) / eps_n, atol=1e-5)
v_l = speed(AlN['c11'])
extra = maxwell_term(np.array([1.0, 0.0, 0.0]), v_l)
mu_v2 = const.mu_0 * v_l**2 * 1e-9
soft = -AlN['e31']**2 * mu_v2 / (1 - mu_v2 * AlN['eps33'])
assert abs(extra[0, 0] / soft - 1) < 1e-6 and abs(extra[1, 1]) < 1e-15
assert abs(extra[2, 2] - basal_stiff) < 1e-6
print(f"Maxwell correction, basal longitudinal modulus = {extra[0,0]*1e9:.1f} Pa")

# Mobile carriers: solve Gauss law with drift-diffusion for unit shear strain
freq, density_cm3, mobility_cm2, temp = 2e9, 1e12, 300.0, 300.0
omega, mobility = 2 * np.pi * freq, mobility_cm2 * 1e-4
sigma = const.e * density_cm3 * 1e6 * mobility
diffusion = mobility * const.k * temp / const.e
wavenumber = omega / v_stiff
eps_si = AlN['eps11'] * 1e-9
rate = diffusion * wavenumber**2 - 1j * omega
field, _ = np.linalg.solve(np.array([[eps_si, -1.0], [sigma, rate]]),
                           np.array([-AlN['e15'], 0.0]))
screened = -AlN['e15'] * field * 1e-9
assert abs(screened / (AlN['e15']**2 * 1e-9 / (eps_si + sigma / rate)) - 1) < 1e-9
print(f"carriers (rough): {density_cm3:.0e} cm^-3, {mobility_cm2:.0f} cm^2/Vs, {temp:.0f} K, {freq/1e9:.0f} GHz")
print(f"  wavelength = {2*np.pi/wavenumber*1e9:.0f} nm, sigma/(2 pi eps11) = {sigma/eps_si/2/np.pi/1e6:.2f} MHz")
print(f"  relative change of basal stiffening, magnitude = {100*abs(screened/basal_stiff-1):.3f} %")

# Other neglected effects, sized with rough inputs
e_low, e_high = 0.3, 0.5
print(f"|e15| from {e_low} to {e_high} C/m^2: stiffening {e_low**2/AlN['eps11']:.2f} to {e_high**2/AlN['eps11']:.2f} GPa")
drift, heating = -25e-6, 100.0
change = AlN['c44'] * ((1 + drift * heating)**2 - 1)
print(f"heating {heating:.0f} K at rough speed drift {drift*1e6:.0f} ppm/K: c44 changes {change:.2f} GPa")
strain, breakdown = 1e-4, 10.0
wave_field = abs(AlN['e15']) * strain / eps_si * 1e-8
print(f"field of basal shear wave at strain {strain:.0e} = {wave_field:.4f} MV/cm")
print(f"  fraction of rough breakdown field {breakdown:.0f} MV/cm = {wave_field/breakdown:.1e}")
assert wave_field < 0.01 * breakdown

print("done: every assertion held")
```

Running it gives:

```
Rough AlN constants: c11 c12 c13 c33 c44 = 400 140 110 390 120 GPa
e15 e31 e33 = -0.40 -0.60 1.50 C/m^2
eps11/eps0, eps33/eps0 = 9.0, 10.0
eps11 = 7.9688e-11 F/m, density = 3260 kg/m^3
theta(deg)  vL   vSH   vS (m/s)   dL    dS (GPa, stiffening)
    0    11288.4  6067.1  6067.1   25.412   0.000
   15    11134.9  6084.0  6281.1   18.868   3.268
   30    10821.1  6130.0  6671.7    5.867   8.475
   45    10689.9  6192.2  6761.3    0.009   6.559
   60    10835.0  6253.8  6486.1    1.508   0.850
   75    11011.8  6298.6  6210.2    1.151   0.554
   90    11077.0  6314.8  6117.7    0.000   2.008
basal c-polarized shear: stiffening from 4x4 problem = 2.0078 GPa
basal e15^2/eps11 = 2.0078 GPa
basal c66 = 130.0 GPa, stiffened c44 = 122.0078 GPa
basal K^2 = 1.673 %, K^2/(1+K^2) = 1.646 %
basal shear speed: bare 6067.1, stiffened 6117.7 m/s, rise 0.833 %
c axis: e33^2/eps33 = 25.412 GPa
30 deg: GammaE 11, 33, 13 = 190.000, 322.500, 99.593 GPa
30 deg: gamma1, gamma3 = -0.4330, 1.0250 C/m^2, eps_n = 8.6328e-11 F/m
30 deg: gamma1^2, gamma3^2, gamma1*gamma3 over eps_n = 2.172, 12.170, -5.141 GPa
30 deg: bare moduli L, SH, S = 375.865, 122.500, 136.635 GPa
30 deg: stiffened L, SH, S = 381.732, 122.500, 145.110 GPa
30 deg: couplings gL, gS = 0.6990, -0.8658 C/m^2
30 deg: first order dL, dS = 5.659, 8.683 GPa; second order +-0.205 GPa
30 deg: sum rule |gamma|^2/eps_n = 14.342 GPa
cone with L unstiffened: theta = 45.715 deg, other wave +6.271 GPa
cone with S unstiffened: theta = 67.619 deg, other wave +1.722 GPa
SH-S crossing without stiffening: theta = 69.825 deg
SH-S crossing with stiffening: theta = 69.898 deg
largest S stiffening = 8.8937 GPa at 34.4 deg
  shift from 1 deg to 0.1 deg mesh = 3.6e-03 GPa
Maxwell correction, basal longitudinal modulus = -55.5 Pa
carriers (rough): 1e+12 cm^-3, 300 cm^2/Vs, 300 K, 2 GHz
  wavelength = 3059 nm, sigma/(2 pi eps11) = 9.60 MHz
  relative change of basal stiffening, magnitude = 0.464 %
|e15| from 0.3 to 0.5 C/m^2: stiffening 1.13 to 3.14 GPa
heating 100 K at rough speed drift -25 ppm/K: c44 changes -0.60 GPa
field of basal shear wave at strain 1e-04 = 0.0050 MV/cm
  fraction of rough breakdown field 10 MV/cm = 5.0e-04
done: every assertion held
```
